# Why a perpendicular current-induced field needs a transverse thickness gradient: a program that tests the result

```python
"""
Result under test: with current along x and film normal z, the part of the
film-averaged current-induced field B_z that is independent of the magnetization m
vanishes for a flat film and for a thickness gradient along x (mirror y -> -y kept),
and is allowed for a gradient along y (that mirror broken).
Tests: (a) group averaging of T in B_z = sum T_ab g_a j_b (g gradient, j current);
(b) spin density in a lattice conductor with real thickness steps and two leads;
(c) mean Oersted field of a wedge strip, -mu0*J*g*w/(4 pi), against quadrature.
Lattice: energies in eV, lengths in lattice constants; the bottom layer is the magnet.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

# ---------- (a) tensors allowed by the point group of the film ----------
def film_group(order, angle_deg):
    """Rotations of given order and mirrors, one mirror line at angle_deg to x."""
    ops = []
    for k in range(order):
        r = 2 * np.pi * k / order
        ops.append(np.array([[np.cos(r), -np.sin(r)], [np.sin(r), np.cos(r)]]))
        p = 2 * (np.radians(angle_deg) + np.pi * k / order)
        ops.append(np.array([[np.cos(p), np.sin(p)], [np.sin(p), -np.cos(p)]]))
    return ops

def allowed_part(ops, tensor):
    return sum(np.linalg.det(R) * R.T @ tensor @ R for R in ops) / len(ops)

trial = np.array([[0.3, 0.9], [-0.4, 0.7]])
print("Allowed part of a trial tensor T (dimensionless): T_xx, T_xy, T_yx")
tensors = {}
for label, order, angle in [("one mirror, along j", 1, 0), ("twofold, along j", 2, 0),
                            ("twofold, skewed 20 deg", 2, 20),
                            ("threefold, skewed 20 deg", 3, 20),
                            ("fourfold, skewed 20 deg", 4, 20)]:
    T = allowed_part(film_group(order, angle), trial)
    tensors[label] = T
    shown = np.round(T, 4) + 0.0
    print(f"  {label}: {shown[0,0]:.3f}, {shown[0,1]:.3f}, {shown[1,0]:.3f}")
for label in ("one mirror, along j", "twofold, along j"):
    assert abs(tensors[label][0, 0]) < 1e-12 and abs(tensors[label][0, 1]) > 0.1
for label in ("threefold, skewed 20 deg", "fourfold, skewed 20 deg"):
    T = tensors[label]
    assert abs(T[0, 0]) < 1e-12 and abs(T[1, 1]) < 1e-12
    assert abs(T[0, 1] + T[1, 0]) < 1e-12 and abs(T[0, 1]) > 0.1
assert abs(tensors["twofold, skewed 20 deg"][0, 0]) > 0.01

# ---------- (b) lattice conductor with thickness steps ----------
LENGTH, WIDTH = 8, 6
HOP, SPIN_ORBIT, EXCHANGE, FERMI = 1.0, 0.3, 0.5, -1.3      # eV
BOTTOM_FIELD, FREE_FIELD = 1.0, 0.5      # relative surface fields
SPACING = 0.3e-9                         # m
MOMENT = 1.5                             # Bohr magnetons per magnetic site
TEMPERATURE = 300.0                      # K
J_REF = 1e11                             # A/m^2
KT_EV = const.k * TEMPERATURE / const.e
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])

def build(height, spin_orbit, m):
    """Hamiltonian; height[x, y] is the number of layers, leads continue the ends."""
    def present(x, y, z):
        xc = min(max(x, 0), LENGTH - 1)
        return 0 <= y < WIDTH and 0 <= z < height[xc, y]
    sites = [(x, y, z) for x in range(LENGTH) for y in range(WIDTH)
             for z in range(height[x, y])]
    index = {s: i for i, s in enumerate(sites)}
    axes = np.eye(3, dtype=int)
    field = np.zeros((len(sites), 3))
    for i, s in enumerate(sites):
        for d in np.vstack([axes, -axes]):
            q = tuple(int(v) for v in np.array(s) + d)
            if not present(*q):
                field[i] += d * (BOTTOM_FIELD if q[2] < 0 else FREE_FIELD)
    H = np.zeros((2 * len(sites), 2 * len(sites)), complex)
    for i, s in enumerate(sites):
        if s[2] == 0:
            H[2*i:2*i+2, 2*i:2*i+2] = -EXCHANGE * np.tensordot(m, PAULI, 1)
        for d in axes:
            j = index.get(tuple(int(v) for v in np.array(s) + d))
            if j is None:
                continue
            axis = np.cross((field[i] + field[j]) / 2, d)
            block = -HOP * np.eye(2) + spin_orbit / 2j * np.tensordot(axis, PAULI, 1)
            H[2*i:2*i+2, 2*j:2*j+2] = block
            H[2*j:2*j+2, 2*i:2*i+2] = block.conj().T
    return H, sites

def lead_modes(sites, x_end):
    ids = [i for i, s in enumerate(sites) if s[0] == x_end]
    pos = np.array([sites[i][1:] for i in ids])
    dist = np.abs(pos[:, None, :] - pos[None, :, :]).sum(axis=2)
    energies, modes = np.linalg.eigh(-HOP * (dist == 1).astype(float))
    orbitals = np.array([[2*i, 2*i+1] for i in ids]).ravel()
    return orbitals, energies, modes

def self_energy(energy, energies, modes):
    """Semi-infinite lead without spin-orbit coupling, retarded branch."""
    e = energy - energies
    root = np.sqrt(np.abs(e**2 - 4 * HOP**2))
    sig = np.where(np.abs(e) < 2 * HOP, (e - 1j * root) / 2, (e - np.sign(e) * root) / 2)
    return np.kron((modes * sig) @ modes.T, np.eye(2))

spectral_error = 0.0
def response(height, spin_orbit=SPIN_ORBIT, m=(0, 0, 0)):
    """Exchange field (mT) on each bottom site at J_REF along +x, transmission, bias (V).

    The bias is split equally between the leads, which can leave net charge in the
    conductor when its ends differ. The thermal average uses nine energies, so small
    nonzero mean B_z values are rough: a finer grid can shift them by 10 to 30%.
    """
    global spectral_error
    H, sites = build(height, spin_orbit, np.array(m, float))
    n = len(sites)
    left, right = lead_modes(sites, 0), lead_modes(sites, LENGTH - 1)
    nl = len(left[0])
    steps = np.linspace(-6, 6, 9)
    weights = 1 / np.cosh(steps / 2)**2
    weights /= weights.sum()
    spin, transmission = np.zeros((n, 3)), 0.0
    for step, weight in zip(steps, weights):
        energy = FERMI + step * KT_EV
        SL, SR = self_energy(energy, *left[1:]), self_energy(energy, *right[1:])
        M = energy * np.eye(2 * n) - H
        M[np.ix_(left[0], left[0])] -= SL
        M[np.ix_(right[0], right[0])] -= SR
        columns = np.linalg.solve(M, np.eye(2*n)[:, np.r_[left[0], right[0]]])
        GL, GR = columns[:, :nl], columns[:, nl:]
        gamL, gamR = 1j * (SL - SL.conj().T), 1j * (SR - SR.conj().T)
        AL, AR = GL @ gamL @ GL.conj().T, GR @ gamR @ GR.conj().T
        gll = GL[left[0]]
        diff = (AL + AR)[np.ix_(left[0], left[0])] - 1j * (gll - gll.conj().T)
        spectral_error = max(spectral_error, np.abs(diff).max() / np.abs(gll).max())
        # current along +x means electrons fed from the right lead
        blocks = np.einsum('iaib->iab', (AR - AL).reshape(n, 2, n, 2))
        spin += weight * np.einsum('kba,iab->ik', PAULI, blocks).real / (4 * np.pi)
        grl = GL[right[0]]
        transmission += weight * np.trace(gamR @ grl @ gamL @ grl.conj().T).real
    area = n / LENGTH * SPACING**2
    bias = J_REF * area / (transmission * const.e**2 / const.h)     # volt
    moment = MOMENT * const.physical_constants['Bohr magneton in eV/T'][0]
    bottom = [i for i, s in enumerate(sites) if s[2] == 0]
    return 1e3 * EXCHANGE * bias * spin[bottom] / moment, transmission, bias

profile_x = np.array([2, 2, 2, 3, 3, 4, 4, 4])
profile_y = np.array([2, 2, 3, 3, 4, 4])
ix, iy = np.indices((LENGTH, WIDTH))
shapes = {"flat": np.full((LENGTH, WIDTH), 3),
          "parallel": np.repeat(profile_x[:, None], WIDTH, axis=1),
          "transverse": np.repeat(profile_y[None, :], LENGTH, axis=0),
          "reversed": np.repeat(profile_y[None, ::-1], LENGTH, axis=0),
          "diagonal": 2 + (ix >= 4).astype(int) + (iy >= 3).astype(int)}
print(f"Lattice: {LENGTH} x {WIDTH} sites, 2 to 4 layers, spacing {SPACING*1e9:.1f} nm")
print(f"Hopping {HOP}, spin-orbit {SPIN_ORBIT}, exchange {EXCHANGE}, Fermi {FERMI} eV")
print(f"Surface field: bottom {BOTTOM_FIELD}, other faces {FREE_FIELD} (relative)")
print(f"Moment {MOMENT} Bohr magnetons per site, temperature {TEMPERATURE:.0f} K")
print(f"Mean exchange field at J = {J_REF:.0e} A/m^2, no magnetization: Bx, By, Bz in mT")
def clean(v):
    return np.round(v, 5) + 0.0
mean, local = {}, {}
for name, height in shapes.items():
    fields, trans, bias = response(height)
    mean[name], local[name] = fields.mean(axis=0), fields
    b = clean(mean[name])
    print(f"  {name}: {b[0]:.4f}, {b[1]:.4f}, {b[2]:.4f}"
          f" (transmission {trans:.2f}, bias {bias*1e3:.3f} mV)")
scale = abs(mean["flat"][1])
print(f"Largest local |Bz|, flat: {np.abs(local['flat'][:, 2]).max():.4f} mT")
print(f"Largest local |Bz|, parallel: {np.abs(local['parallel'][:, 2]).max():.4f} mT")
for name in ("flat", "parallel"):
    assert abs(mean[name][2]) < 1e-8 * scale
    assert np.abs(local[name][:, 2]).max() > 1e-3 * scale
    assert abs(mean[name][1]) > 1e-3 * scale
for name in ("flat", "parallel", "transverse"):
    assert abs(mean[name][0]) < 1e-8 * scale
assert abs(mean["transverse"][2]) > 1e-3 * scale
assert abs(mean["transverse"][2] + mean["reversed"][2]) < 1e-8 * scale
assert abs(mean["diagonal"][2]) > 1e-4 * scale
assert abs(mean["diagonal"][0]) > 1e-4 * scale
no_so = response(shapes["transverse"], spin_orbit=0.0)[0]
print(f"Transverse, spin-orbit off: largest |B| {np.abs(no_so).max():.1e} mT")
assert np.abs(no_so).max() < 1e-8 * scale

print("Magnetic bottom layer, mean Bz in mT: part even in m, part odd in m (odd size depends on the equal bias split)")
for name in ("parallel", "transverse"):
    for axis_name, m in (("x", np.array([1, 0, 0])), ("z", np.array([0, 0, 1]))):
        plus = response(shapes[name], m=m)[0].mean(axis=0)[2]
        minus = response(shapes[name], m=-m)[0].mean(axis=0)[2]
        even, odd = (plus + minus) / 2, (plus - minus) / 2
        print(f"  {name}, m along {axis_name}: {clean(even):.4f}, {clean(odd):.4f}")
        if name == "parallel":
            assert abs(even) < 1e-8 * scale
            if axis_name == "x":
                assert abs(odd) > 1e-3 * scale
        else:
            assert abs(even) > 1e-3 * scale
assert spectral_error < 1e-8

# ---------- (c) Hall bar with a wedge: Oersted field ----------
width, thick, slope = 20e-6, 5e-9, 1e-7        # m, m, 0.1 nm per mm
magnet_depth = 0.5e-9                          # magnet mid-plane below the metal, m

def mean_oersted(gradient):
    """Bar average of B_z from Biot-Savart over the finite-thickness cross-section."""
    u, wu = np.polynomial.legendre.leggauss(600)
    v, wv = np.polynomial.legendre.leggauss(8)
    y = u * width / 2
    t = thick + gradient * y
    z = magnet_depth + t[:, None] * (v[None, :] + 1) / 2
    kernel = 0.5 * np.log(((width/2 - y[:, None])**2 + z**2)
                          / ((width/2 + y[:, None])**2 + z**2))
    inner = (kernel * wv).sum(axis=1) * t / 2
    return const.mu_0 * J_REF / (2 * np.pi * width) * (inner * wu).sum() * width / 2

formula = -const.mu_0 * J_REF * slope * width / (4 * np.pi)
numeric = mean_oersted(slope)
assert abs(numeric / formula - 1) < 0.01       # finite thickness over width, and edges
assert abs(mean_oersted(0.0)) < 1e-6 * abs(formula)
sheet = J_REF * thick
y_um, half_um = 9.0, width * 1e6 / 2
local_edge = const.mu_0 * sheet / (2*np.pi) * np.log((half_um + y_um) / (half_um - y_um))
principal = quad(lambda u: 1.0, -half_um, half_um, weight='cauchy', wvar=y_um)[0]
assert abs(-const.mu_0 * sheet / (2*np.pi) * principal / local_edge - 1) < 1e-6
print(f"Hall bar: width {width*1e6:.0f} um, metal {thick*1e9:.0f} nm,"
      f" slope {slope*1e6:.1f} nm/mm")
print(f"Thickness difference across the bar: {slope*width*1e9:.4f} nm")
print(f"Mean Oersted Bz, formula: {formula*1e9:.2f} nT")
print(f"Mean Oersted Bz, quadrature: {numeric*1e9:.2f} nT")
print(f"Local Oersted Bz 1 um from the edge, flat bar: {local_edge*1e3:.3f} mT")

# field that biases up against down by kT in one activation region
Ms, t_mag, side = 1e6, 1e-9, 30e-9             # A/m, m, m
useful = const.k * TEMPERATURE / (2 * Ms * t_mag * side**2)
print(f"Magnet: Ms {Ms:.0e} A/m, {t_mag*1e9:.0f} nm thick,"
      f" activation region {side*1e9:.0f} nm square")
print(f"Field for an up-down energy difference kT: {useful*1e3:.2f} mT")
print(f"That field over mean Oersted field: {useful/abs(formula):.1e}")

# neglected effects, for the same bar
free_path, hall_angle = 2e-9, 0.1
size_factor = 1 / (1 - 3 * free_path / (8 * thick))
damping_field = const.hbar * hall_angle * J_REF / (2 * const.e * Ms * t_mag)
current, wire_distance = sheet * width, 1e-3
return_field = const.mu_0 * current / (2 * np.pi * wire_distance)
resistivity, oxide, k_oxide, k_si, bar_length = 2e-6, 100e-9, 1.4, 150.0, 100e-6
heat = resistivity * J_REF**2 * thick
rise_oxide = heat * oxide / k_oxide
rise_si = heat * width / (np.pi * k_si) * np.log(4 * bar_length / width)
print(f"Surface scattering (mean free path {free_path*1e9:.0f} nm):"
      f" Oersted mean times {size_factor:.2f}")
print(f"Damping-like field (spin Hall angle size {hall_angle}): {damping_field*1e3:.2f} mT")
print(f"Fixed-z part of a field-like term of that size, from surface tilt: {damping_field*slope*1e9:.2f} nT")
print(f"Bar current: {current*1e3:.1f} mA")
print(f"Bz of a return wire {wire_distance*1e3:.0f} mm to one side: {return_field*1e6:.2f} uT")
print(f"Heating inputs: {resistivity*1e8:.0f} uOhm cm, {oxide*1e9:.0f} nm oxide"
      f" {k_oxide} W/mK, Si {k_si:.0f} W/mK, bar {bar_length*1e6:.0f} um long")
print(f"Steady heating: oxide {rise_oxide:.1f} K, silicon about {rise_si:.0f} K")
print("tests ok")
```

Printed output:

```
Allowed part of a trial tensor T (dimensionless): T_xx, T_xy, T_yx
  one mirror, along j: 0.000, 0.900, -0.400
  twofold, along j: 0.000, 0.900, -0.400
  twofold, skewed 20 deg: -0.206, 0.895, -0.405
  threefold, skewed 20 deg: 0.000, 0.650, -0.650
  fourfold, skewed 20 deg: 0.000, 0.650, -0.650
Lattice: 8 x 6 sites, 2 to 4 layers, spacing 0.3 nm
Hopping 1.0, spin-orbit 0.3, exchange 0.5, Fermi -1.3 eV
Surface field: bottom 1.0, other faces 0.5 (relative)
Moment 1.5 Bohr magnetons per site, temperature 300 K
Mean exchange field at J = 1e+11 A/m^2, no magnetization: Bx, By, Bz in mT
  flat: 0.0000, -7.6191, 0.0000 (transmission 23.79, bias 0.176 mV)
  parallel: 0.0000, -8.4270, 0.0000 (transmission 14.31, bias 0.292 mV)
  transverse: 0.0000, -8.2323, -0.1414 (transmission 23.83, bias 0.175 mV)
  reversed: 0.0000, -8.2323, 0.1414 (transmission 23.83, bias 0.175 mV)
  diagonal: -0.6453, -8.9657, -0.2728 (transmission 18.54, bias 0.226 mV)
Largest local |Bz|, flat: 6.0367 mT
Largest local |Bz|, parallel: 9.9391 mT
Transverse, spin-orbit off: largest |B| 1.4e-14 mT
Magnetic bottom layer, mean Bz in mT: part even in m, part odd in m (odd size depends on the equal bias split)
  parallel, m along x: 0.0000, 0.7363
  parallel, m along z: 0.0000, 30.9148
  transverse, m along x: -0.1913, 0.3958
  transverse, m along z: -0.3655, 0.0000
Hall bar: width 20 um, metal 5 nm, slope 0.1 nm/mm
Thickness difference across the bar: 0.0020 nm
Mean Oersted Bz, formula: -20.00 nT
Mean Oersted Bz, quadrature: -19.98 nT
Local Oersted Bz 1 um from the edge, flat bar: 0.294 mT
Magnet: Ms 1e+06 A/m, 1 nm thick, activation region 30 nm square
Field for an up-down energy difference kT: 2.30 mT
That field over mean Oersted field: 1.2e+05
Surface scattering (mean free path 2 nm): Oersted mean times 1.18
Damping-like field (spin Hall angle size 0.1): 3.29 mT
Fixed-z part of a field-like term of that size, from surface tilt: 0.33 nT
Bar current: 10.0 mA
Bz of a return wire 1 mm to one side: 2.00 uT
Heating inputs: 200 uOhm cm, 100 nm oxide 1.4 W/mK, Si 150 W/mK, bar 100 um long
Steady heating: oxide 7.1 K, silicon about 13 K
tests ok
```
